Hall and Drift Barriers of Nonadiabatic Small Polarons on a Triangular Lattice, part 2

A carrier of charge q forms a small polaron on a triangular lattice of spacing a. The theorem being proved gives its drift and Hall mobilities:

μ_D = (3qa²/2kT) (J²/ħ) √(π/(4E₂kT)) exp(−E₂/kT),

μ_H = (qa²/ħ) J √(π/(12E₂kT)) exp(−E₂/3kT).

Here kT is the thermal energy, E_b = g²/2K the binding energy, and E₂ = E_b/2 and E₃ = 2E_b/3 the costs of aligning two and three levels. Site i has elastic energy Kx_i²/2 and carrier level ε_i = −gx_i; the gaps are Δ_j = ε_j − ε₁. Vibrations are classical and relax between hops (A2). Transfer is weak: t_ij, from site j to i, is −J (J > 0) times a magnetic phase factor. The fields **E** and B, the latter along the layer normal ẑ, act to first order, and **v**_H = −μ_H B ẑ × **v**_D defines μ_H.

The carrier starts on site 1, at **R**₁. Its direct rate to a neighbour is

W₂ = (J²/ħ) √(π/(2E_bkT)) exp(−E_b/2kT).

On a triangle 1, 2, 3 taken counterclockwise, with flux phase Φ = √3qBa²/4ħ, the odd rates are +w for 1→2 and −w for 1→3 (Lemma 3), where

w = (J³ sinΦ/ħ) π/(√3E_bkT) exp(−2E_b/3kT).

They stem from the loop product L = t₁₂t₂₃t₃₁, whose imaginary part is L″ = +J³ sinΦ. The even part at Φ = 0 is W₂ · 2J⟨P(1/Δ₃)⟩ per triangle, with P the principal value and

⟨P(1/Δ₃)⟩ = ∫₀^∞ ds sin(E_bs) exp(−3E_bkTs²/2).   (2)

By Lemma 4, **E** shifts the mean gap by f_j = −q**E**·(**R**_j − **R**₁), multiplies the direct rate to site j by 1 + q**E**·(**R**_j − **R**₁)/2kT, and multiplies both odd rates on a triangle with centroid **R**_c by 1 + q**E**·(**R**_c − **R**₁)/kT.

In the numerical output, "pair stiffness" is c in an added triangle energy cK(x₁x₂ + x₂x₃ + x₃x₁), and "Evolution/formula" compares the solved Schrödinger equation with the rates above.

The mean velocity sums rate times displacement over the hops from one site. The six neighbour vectors **δ** sum to zero and Σ **δ**(**δ**·**E**) = 3a²**E**, so the drift velocity is

**v**_D = W₂ (q/2kT) Σ **δ**(**δ**·**E**) = (3qa²W₂/2kT) **E**.

Inserting W₂ and replacing 2E_b by 4E₂ gives the stated μ_D.

*Hall velocity.* Six triangles meet at site 1. For one of them let **d** = **R**_c − **R**₁, whose length is two thirds of the triangle's height, a/√3. Its two odd rates contribute

w(1 + q**E**·**d**/kT)[(**R**₂ − **R**₁) − (**R**₃ − **R**₁)] = w(1 + q**E**·**d**/kT)(**R**₂ − **R**₃).

The side opposite site 1 is perpendicular to **d** and has length a = √3|**d**|. With counterclockwise order, **R**₃ − **R**₂ = √3 ẑ × **d**. The six vectors **d** sum to zero, so nothing remains without an electric field. Equivalently, each bond borders two triangles of opposite orientation, whose odd rates cancel. The linear term is

**v**_H = −(√3wq/kT) ẑ × Σ **d**(**d**·**E**).

The sum equals 6(a²/3)/2 · **E** = a²**E**, and therefore

**v**_H = −(√3qa²w/kT) ẑ × **E**.

*Ratio.* Comparison with **v**_H = −μ_H B ẑ × **v**_D gives

μ_H B = √3a²w/[(3/2)a²W₂] = (2/√3) w/W₂.

From the two rates,

w/W₂ = J sinΦ · [π/(√3E_bkT)] · √(2E_bkT/π) · exp(−E_b/6kT)
= J sinΦ √(2π/(3E_bkT)) exp(−E_b/6kT).

For weak B, sinΦ may be replaced by Φ = √3qBa²/4ħ. Then

μ_H = (qa²/2ħ) J √(2π/(3E_bkT)) exp(−E_b/6kT).

With E_b = 2E₂ the root becomes √(π/(3E₂kT)), and the factor 1/2 taken inside turns 3 into 12. This is the stated result. ∎

The transverse velocity itself has the barrier E₃. The Hall mobility is this velocity divided by the longitudinal one, whose barrier is E₂, and so the difference appears.

The loop product contains the cube of the transfer element and W₂ its square. If the transfer element were +J, w and μ_H would change sign while the leading μ_D would not. The Hall sign then no longer agrees with the sign of the carrier.

**Corollary (raw Arrhenius slopes).** Let S = −d ln μ/d(1/kT), with a, J and E_b held fixed. The powers T^(−3/2) in μ_D and T^(−1/2) in μ_H give

S_D = E₂ − 3kT/2, S_H = E₂/3 − kT/2 = S_D/3.

The ratio is therefore 1/3 within the theorem's formulas even when the prefactors are left in the data. Equivalently, μ_H³/μ_D does not depend on temperature: both μ_H³ and μ_D vary as T^(−3/2) exp(−E₂/kT).

The comparison concerns the slope of the drift mobility. If the carrier density is itself thermally activated, the conductivity slope also contains the generation energy, and its third is not the Hall slope.

**Worked example.** The copper ions of the delafossite oxide CuAlO₂ form triangular layers. Take a = 0.29 nm, E_b = 0.40 eV and a mean vibrational quantum of 0.050 eV as rough values for small-polaron holes in such a layer, and choose J = 0.010 eV to lie in the nonadiabatic regime. Then E₂ = 0.200 eV, E₃ = 0.267 eV and the Hall barrier is 0.067 eV.

At 300 K, kT = 0.02585 eV and W₂ = 8.18 × 10⁸ s⁻¹. The drift mobility is

μ_D = 1.5 (2.9 × 10⁻⁸ cm)² (8.18 × 10⁸ s⁻¹)/(0.02585 V) = 4.0 × 10⁻⁵ cm²/Vs.

The flux phase of a triangle at 1 T is 5.53 × 10⁻⁵. Dividing by √3/4 gives qa²/ħ = 1.28 cm²/Vs, so

μ_H = 1.28 × 0.010 × √(π/(12 × 0.200 × 0.02585)) × exp(−0.0667/0.02585) cm²/Vs
= 6.9 × 10⁻³ cm²/Vs.

At 400 K the values are μ_D = 1.8 × 10⁻⁴ and μ_H = 1.14 × 10⁻² cm²/Vs. The ratio μ_H/μ_D falls from 172.9 to 63.5. Mobilities summed explicitly over neighbours and triangles at five temperatures from 300 to 400 K have raw slopes of 0.155 eV and 0.052 eV, with ratio 0.3333. After multiplication by T^(3/2) and T^(1/2) the slopes are 0.200 eV and 0.067 eV.

The large ratio matters when a Hall measurement is used to find the carrier density n. The Hall coefficient is μ_H/(nqμ_D), so its inverse divided by q gives nμ_D/μ_H. With classical vibrations at 300 K, that apparent density is 173 times too small; the quantum correction below lowers this factor. The Hall angle at 1 T is only 6.9 × 10⁻⁷.

**Lemma 5 (quantum vibrations).** For local harmonic modes of frequency ω, the classical factor exp(−E₃/kT) in w is replaced at the saddle point by exp(−Q₃), with

Q₃ = 3S₀[cosh y − cosh(y/3)]/sinh y, y = ħω/2kT, S₀ = E_b/ħω.

**Proof.** Shifting each oscillator to its relaxed position attaches the factor exp[i(φ_i − φ_j)] to the hop from j to i. Here φ = i√S₀(b† − b), b lowers the oscillator by one quantum, and the coordinate x is a positive multiple of b + b†. The thermal correlation function of φ is

G(t) = S₀[coth y cos ωt − i sin ωt].

For operators A_l linear in b and b†, the thermal average of a product of three exponentials exp(iA_l) is exp(−½Σ⟨A_l²⟩ − Σ⟨A_lA_m⟩), with l < m in the last sum. For the three hops of the loop, at times t′, t₁ and t₂, this gives

exp{−[h(u) + h(τ) + h(u+τ)]}, h(t) = G(0) − G(t),

with u = t′−t₁ and τ = t₁−t₂ > 0. An undamped mode makes the integrand recur after every period, so an integral over all times would not converge. Only one passage through the coincidence is counted here: u and τ range over an interval around zero, out to times where the integrand is negligible, which requires strong coupling. Later passages are treated as separate hops, which relies on the relaxation assumed in A2. Let I be this integral over both signs of u and positive τ. As in Lemma 3, the odd rate is 2L″ Re I/ħ³. Because h(−t) is the complex conjugate of h(t), the conjugate of I is the same integral over negative τ. Thus 2Re I is the integral over both signs of u and of τ.

Both variables can now be shifted by −iħ/3kT. The relation G(t − iħ/kT) = G(−t) makes all three terms equal at the centre, so the exponent there is −3h(−iħ/3kT). Using cos(−iz) = cosh z and i sin(−iz) = sinh z,

h(−iħ/3kT) = S₀[coth y (1 − cosh(2y/3)) + sinh(2y/3)] = S₀[cosh y − cosh(y/3)]/sinh y,

where the last step uses cosh y cosh(2y/3) − sinh y sinh(2y/3) = cosh(y/3). ∎

For small y, cosh y − cosh(y/3) → 4y²/9, so Q₃ → 4S₀y/3 = 2E_b/3kT, the classical barrier. The centroid rule of Lemma 4 survives. The field adds the phase exp[−i(f₂u + f₃τ)/ħ], which the shift turns into exp[−(f₂+f₃)/3kT] times the same phase. The shifted weight is symmetric in u, τ and −(u+τ), whose sum is zero, so u and τ average to zero.

In the same way a shift by −iħ/2kT gives Q₂ = 2S₀ tanh(ħω/4kT) for the pair.

For the example, each site was given a band of modes from 0.7 to 1.3 times 0.050 eV, with E_b spread evenly over the band, and the integrals were limited to one passage, with |u| and |τ| up to half a mean period. At 300 K the two-site rate is 1.91 times and the three-site rate 2.21 times its classical value, so μ_H rises by a factor of 1.16. Since μ_D rises by 1.91, the ratio μ_H/μ_D, and with it the error of the apparent carrier density, falls from 173 to about 105. The raw slopes are 0.116 eV for drift and 0.044 eV for Hall, with ratio 0.38. At 500 K the ratio is 0.35. Between these two temperatures the ratio thus moves towards the classical value of one third. These values depend on the assumed modes. Widening the band to 0.5–1.5 times 0.050 eV changes 1.91 to 1.95. A single mode of 0.040, 0.070 or 0.090 eV gives a slope ratio of 0.36, 0.44 or 0.60 at 300 K and μ_H/μ_D of about 125, 70 or 44. With modes of 0.002 eV at 300 K, both rates agree with the classical ones to about 0.1%.

The drift slope is also 0.116 eV at 500 K. For one frequency, expanding about the saddle gives

S_D ≈ E₂ sech²(ħω/4kT) − (ħω/4) coth(ħω/2kT) − kT.

On heating, the first term rises while the two subtracted terms grow. For these parameters the changes nearly cancel between 300 and 500 K; in between, the slope passes through a maximum of about 0.12 eV near 400 K.

**Limits of the result.** *Weak transfer.* The gap between two levels changes at the rms rate 2ω√(E_bkT), since its velocity variance is 2g²kT/M with ω² = K/M. Here M is the oscillator mass. For a crossing at rate v, the Landau–Zener hop chance is 1 − exp(−2πJ²/ħ|v|), or 2πJ²/ħ|v| for weak transfer. The mean weak-transfer chance per crossing is 0.077 at 300 K, and the full expression lowers the mean by 9% relative to the weak-transfer value. The rate falls by more, because a carrier that misses the first crossing turns and crosses again. Without relaxation or phase memory during the passage, a chance P per crossing gives the net chance 2P/(1 + P), which lowers the two-site rate by about 19%. The weak-transfer chance would reach 1 at J = 0.036 eV; the theorem needs J well below this.

*Virtual passage.* A bond has two third sites, so the even term changes the drift rate by 4J⟨P(1/Δ₃)⟩. Equation (2) makes this +13% at 300 K. Corrections of higher order to the Hall rate are not evaluated here.

*Unequal sites.* If the third site lies higher by D, minimizing the three-site energy adds D/3 + D²/(6E_b) to E₃. For D = 0.05 eV the Hall barrier of that triangle rises from 0.067 to 0.084 eV, while the barrier of the aligned pair is unchanged.

*Strong electric field.* At 1 MV/cm along a bond, the ratio of drift velocity to field is 3% above its low-field value at 300 K.

**The real oxide.** Hole mobilities reported for CuAlO₂ are very roughly 0.1 to 10 cm²/Vs, far above both model values. Whether its holes are small polarons is an assumption here. The sign of their transfer element is also assumed, and it decides the sign of the Hall mobility. A hole has the opposite transfer sign to the electrons in the same orbitals. The chosen J is probably well below the real copper-to-copper transfer, which the width of the valence band suggests is of order 0.1 eV. At that value the weak-transfer hop chance, which grows as J², would be near 8, and the theorem would not apply. With the transfer −J the band bottom would then lie at −6J = −0.6 eV, below −E_b = −0.40 eV, so a carrier with the binding energy of the example would not be self-trapped at all. Real films also have unequal sites. Raising the third site by 0.05 eV multiplies the odd rates out of site 1 in that triangle by about exp(−0.0177/0.02585) = 0.50 at 300 K. The change of the Hall mobility itself also depends on how the carriers are spread over the unequal sites and on the change of the drift mobility. The ratio one third is derived here for weak transfer, equivalent sites and classical vibrations that relax between hops. A measured slope ratio near one third does not by itself establish this mechanism. The remaining values are in the numerical output.

Numbers as computed

```
Site spacing a = 0.29 nm
Polaron binding energy Eb = 0.40 eV
Transfer size J = 0.010 eV
Mean vibrational quantum = 0.050 eV
Thermal energy at 300 K = 0.02585 eV
Two-site barrier E2 = 0.2000 eV
Three-site barrier E3 = 0.2667 eV
Hall barrier E3-E2 = 0.0667 eV
E2 with pair stiffness 0.3 = 0.2857 eV
(E3-E2)/E2 with pair stiffness 0.3 = 0.33333
Evolution/formula, second-order rate = 0.99945
Evolution/formula, flux-odd rate = 0.99845
Evolution/formula, flux-even third order = 0.99895
Twice half-plane/full-plane integral = 1.0000000
Slow-mode quantum/classical, two-site = 1.00113
Slow-mode quantum/classical, three-site = 1.00138
Hop rate to one neighbour at 300 K = 8.176e+08 1/s
300 K: mu_D = 3.990e-05 cm2/Vs, mu_H = 6.898e-03 cm2/Vs, ratio H/D = 172.9
325 K: mu_D = 6.416e-05 cm2/Vs, mu_H = 8.081e-03 cm2/Vs, ratio H/D = 126.0
350 K: mu_D = 9.561e-05 cm2/Vs, mu_H = 9.230e-03 cm2/Vs, ratio H/D = 96.5
375 K: mu_D = 1.341e-04 cm2/Vs, mu_H = 1.033e-02 cm2/Vs, ratio H/D = 77.0
400 K: mu_D = 1.793e-04 cm2/Vs, mu_H = 1.138e-02 cm2/Vs, ratio H/D = 63.5
Raw drift slope, 300-400 K = 0.1554 eV
Raw Hall slope, 300-400 K = 0.0518 eV
Raw slope ratio = 0.33333
Slope of mu_D T^(3/2) = 0.2000 eV
Slope of mu_H T^(1/2) = 0.0667 eV
Triangle flux phase at 1 T = 5.533e-05 rad
Hall angle at 1 T, 300 K = 6.898e-07 rad
Quantum/classical two-site rate, 300 K = 1.911
Quantum/classical three-site rate, 300 K = 2.210
Quantum/classical Hall mobility, 300 K = 1.156
Quantum raw slopes at 300 K: drift 0.1163 eV, Hall 0.0443 eV, ratio 0.3807
Quantum raw slopes at 500 K: drift 0.1164 eV, Hall 0.0409 eV, ratio 0.3514
Mean weak-transfer hop chance per crossing = 0.0774
Landau-Zener/weak-transfer hop chance = 0.9066
J at which the weak-transfer chance is 1 = 0.0359 eV
Virtual third-site change of drift rate = +12.8 %
Hall barrier, third site raised 0.05 eV = 0.0844 eV
Drift mobility at 1 MV/cm / low-field value = 1.0319
```
